# Removing spurious gap states from eight-band quantum wells by rescaling the Kane energy

## What dimensions and symmetry fix

In the eight-band model the conduction state is an s-like scalar and the valence states X, Y, Z form a vector. In a cubic crystal the coupling linear in wavevector must therefore be $iP\,\mathbf k$, with one constant $P$. Write

$$c=\frac{\hbar^2}{2m_0},\qquad u=ck^2,\qquad E_P=\frac{P^2}{c},$$

so that $P^2k^2=E_Pu$. The Kane energy $E_P$ is an energy, while $m_0/m^*$ is a pure number. Suppose the conduction band has no kinetic term of its own. Its mass then comes from second-order coupling to the valence band, which is linear in $E_P$. The other energies at hand are the gap $E_g$ and the spin-orbit splitting $\Delta$, so

$$\frac{m_0}{m^*}=\frac{E_P}{E_g}\,g\!\left(\frac{\Delta}{E_g}\right).$$

A given mass thus fixes $E_P$. What remains is to find $g$ and to see why dropping the kinetic term clears the gap of unphysical propagating waves.

That term is $Au$ in the conduction diagonal. Here $A$ includes the free-electron value 1, so $A=0$ means that the remote bands contribute $-1$, not that they are absent. Bulk energies are measured from the valence edge. Terms due to missing inversion symmetry are neglected.

## Two bands by hand

Take $\Delta=0$ and $\mathbf k$ along [001]. The conduction state couples to Z alone:

$$H=\begin{pmatrix}E_g+Au & iPk\\ -iPk & -L'u\end{pmatrix}.$$

The prime marks a valence coefficient from which the conduction band's contribution has been removed, since $H$ treats that band explicitly. The product of the off-diagonal elements is $P^2k^2=E_Pu$, so the determinant condition is

$$(E_g+Au-E)(-L'u-E)-E_Pu=0.$$

Changing the overall sign and collecting powers of $u$,

$$AL'u^2+\big[(E_g-E)L'+AE+E_P\big]u+E(E_g-E)=0 .$$

A real wavevector needs $u>0$. For $0<E<E_g$ the constant term is positive. If $AL'<0$, the product of the roots is negative, so one root is positive: a propagating wave exists at every gap energy.

Now put in InAs values with a Kane energy that leaves $A\neq0$: $E_g=0.42$ eV, $E_P=21.5$ eV, $A=-4.513$, $L'=2.810$. At mid-gap, $E=0.21$ eV,

$$-12.68\,u^2+21.14\,u+0.0441=0,$$

with $u$ in eV. The positive root is $u\approx1.67$ eV. With $c=0.0381$ eV nm², $k=\sqrt{1.67/0.0381}\approx6.6$ nm⁻¹. Keeping spin-orbit coupling gives 6.534 nm⁻¹, so the small model already contains the fault.

Set $A=0$ and the quadratic term disappears:

$$u=-\frac{E(E_g-E)}{(E_g-E)L'+E_P}.$$

The denominator is linear in $E$. At $E=E_g$ it equals $E_P>0$. At $E=0$ it equals $E_gL'+E_P=E_gL$, where $L=L'+E_P/E_g$ is the full inverse mass of the Z hole. If that hole has its proper sign, $L>0$, the denominator is positive throughout the gap and $u<0$: the wave decays. The sign of $L'$ does not matter.

## Restoring spin-orbit coupling

The spin-orbit term, with its upper level at zero, is $(\Delta/3)(\mathbf L\cdot\boldsymbol\sigma-1)$, where $\mathbf L$ is the orbital angular momentum in units of $\hbar$. Use

$$\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .$$

On Z↑ the first term vanishes, and $L_+\sigma_-$ gives $\sqrt2$ times $\Pi$, the state with orbital projection $+1$ and spin down. On $\Pi$ the first term gives $-1$. In the basis (Z↑, $\Pi$),

$$H_{so}=\frac{\Delta}{3}\begin{pmatrix}-1&\sqrt2\\ \sqrt2&-2\end{pmatrix}.$$

Its eigenvectors are $(\sqrt2,1)/\sqrt3$ with energy 0 and $(1,-\sqrt2)/\sqrt3$ with energy $-\Delta$. They contain Z with weights 2/3 and 1/3. Second-order perturbation theory for the conduction edge therefore gives

$$E_c=E_g+Au+E_Pu\left[\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}\right].$$

The bracket equals $(3E_g+2\Delta)/[3E_g(E_g+\Delta)]$, so

$$\frac{m_0}{m^*}=A+\frac{E_P}{G},\qquad G=\frac{E_g(E_g+\Delta)}{E_g+2\Delta/3}.$$

Thus $g=E_g/G$. For $\Delta\to0$, $G=E_g$; for $\Delta\gg E_g$, $G\to3E_g/2$, because only the upper valence level, with weight 2/3, still contributes. Setting $A=0$ gives the rescaling rule

$$E_P=\frac{m_0}{m^*}\,G .$$

For InAs, $\Delta=0.39$ eV and $m^*=0.026\,m_0$. Then $G=0.42\times0.81/0.68=0.5003$ eV and $E_P=19.242$ eV.

## Keeping the hole masses

Changing $E_P$ alone would spoil the valence band. Let $-cK$ be the full valence kinetic matrix, with

$$K_{ii}=Lk_i^2+M(k^2-k_i^2),\qquad K_{ij}=Nk_ik_j\ (i\neq j),$$

$$L=\gamma_1+4\gamma_2,\quad M=\gamma_1-2\gamma_2,\quad N=6\gamma_3,$$

where $\gamma_1,\gamma_2,\gamma_3$ are the Luttinger parameters. The eight-band matrix contains a reduced $K'$. To relate the two, eliminate the conduction amplitude $a$ in favour of the valence vector $\mathbf v$. The conduction row reads

$$(E_g+Au-E)\,a+iP\,\mathbf k\cdot\mathbf v=0 .$$

Solve for $a$ and insert it in the valence rows, where it appears as $-iP\mathbf k\,a$. Since $(-iP)(-iP)=-P^2$, the valence vector obeys $W\mathbf v=E\mathbf v$ with

$$W(E)=-cK'+H_{so}-\frac{cE_P}{E_g+Au-E}\,\mathbf k\mathbf k^T .$$

At the valence edge, to order $k^2$, the denominator is $E_g$. Agreement with the full matrix requires $K=K'+(E_P/E_g)\mathbf k\mathbf k^T$, hence

$$L'=L-\frac{E_P}{E_g},\qquad M'=M,\qquad N'=N-\frac{E_P}{E_g}.$$

Equivalently, $\gamma_1$ loses $E_P/3E_g$, while $\gamma_2$ and $\gamma_3$ each lose $E_P/6E_g$.

Diagonalizing the full 8×8 matrix for InAs along [001] gives the same masses with the old and the new $E_P$: 0.02600 for electrons, 0.02703 for light holes and 0.33333 for heavy holes, in units of $m_0$.

The split-off mass is not held. Its state has kinetic coefficient $L'/3+2M/3=\gamma_1'$ and lies $E_g+\Delta$ below the conduction edge, so its inverse mass is

$$\gamma_1'+\frac{E_P}{3(E_g+\Delta)}=\gamma_1-\frac{E_P\Delta}{3E_g(E_g+\Delta)} .$$

With $\gamma_1=20$, this rises from 11.8 to 12.6 in InAs.

## Why the gap is empty in every direction

Set $A=0$ and take $0<E<E_g$. Then $1/(E_g-E)>1/E_g$, and since $\mathbf k\mathbf k^T$ has no negative eigenvalue,

$$W(E)\le -cK'+H_{so}-\frac{cE_P}{E_g}\mathbf k\mathbf k^T=-cK+H_{so}.$$

The inequality compares expectation values in any valence state. The eigenvalues of $H_{so}$ are 0 and $-\Delta$. If $K$ is positive, then $W(E)-E\le-E<0$, and $W\mathbf v=E\mathbf v$ has no solution. A state with $\mathbf v=0$ would need $(E_g-E)a=0$, hence $a=0$. The gap is empty.

It remains to find when $K$ is positive. It is real and symmetric, so real unit vectors $\mathbf v$ suffice. Write $\mathbf k=k\mathbf n$, $t_i=n_iv_i$ and $s=\sum_it_i=\mathbf n\cdot\mathbf v$. Then

$$\frac{\mathbf v^TK\mathbf v}{k^2}=M+(L-M-N)\sum_it_i^2+Ns^2 .$$

Assume $N\ge0$. If $L-M-N\ge0$, this is at least $M$. Otherwise an upper bound on $\sum t_i^2$ is needed. Let $p$ be the sum of the positive $t_i$ and $q$ the sum of the magnitudes of the negative ones. Then $p-q=s$, and $p+q\le1$ by the Cauchy–Schwarz inequality, so

$$\sum_it_i^2\le p^2+q^2=\frac{(p+q)^2+(p-q)^2}{2}\le\frac{1+s^2}{2}.$$

Therefore

$$\frac{\mathbf v^TK\mathbf v}{k^2}\ge\frac{L+M-N}{2}+\frac{L-M+N}{2}\,s^2 .$$

The right side is linear in $s^2$. It equals $(L+M-N)/2$ at $s^2=0$ and $L$ at $s^2=1$. Sufficient conditions for an empty gap are thus

$$L>0,\quad M>0,\quad N\ge0,\quad L+M-N>0 .$$

The last is the demanding one here. InAs has $L=54$, $M=3$, $N=55.2$, so $(L+M-N)/2=0.9$; for AlSb it is 0.4. Raising $\gamma_3$ of InAs from 9.2 to 10, with the other inputs held, makes it $-1.5$. A hole branch along [110] then turns upwards at large wavevector, and diagonalization finds gap states although $A=0$. Rescaling cannot repair an unsound set of valence parameters.

## When the unscaled model fails

With spin-orbit coupling, the [001] condition for the conduction, Z and $\Pi$ states is

$$(E_g+Au-E)\Big[(E+\tfrac{\Delta}{3}+L'u)(E+\tfrac{2\Delta}{3}+Mu)-\tfrac{2\Delta^2}{9}\Big]+E_Pu\,(E+\tfrac{2\Delta}{3}+Mu)=0 .$$

At $u=0$ the left side is $(E_g-E)E(E+\Delta)>0$. At large $u$ it behaves as $AL'Mu^3$. With $M>0$, opposite signs of $A$ and $L'$ force an odd number of positive roots, counted with multiplicity.

The sign of $A$ alone does not decide the matter. $A$ changes sign at $E_P=(m_0/m^*)G$ and $L'$ at $E_P=E_gL$. For InAs these are 19.242 and $0.42\times54=22.68$ eV. The unscaled 21.5 eV lies between them and gives one real wavevector at mid-gap. The values 18.0 and 25.0 eV give none, although $A=-11.509$ at the latter. The upper threshold belongs to [001] only. Along [110] the place of $L$ is taken by $(L+M+N)/2=56.1$ and along [111] by $(L+2M+2N)/3=56.8$, which moves the threshold to 23.56 and 23.86 eV. At $E_P=23.0$ eV there is thus no mid-gap wave along [001], but there is one along [110] and along [111].

The opposite ordering occurs in a model with round parameters $E_g=1.5$ eV, $\Delta=0.35$ eV, $m^*=0.067\,m_0$, $\gamma_1=7$, $\gamma_2=1.8$, $\gamma_3=2.5$. At $E_P=22.5$ eV, $A=0.871$ is positive but $L'=-0.800$, and a spurious wave appears at 29.22 nm⁻¹. Rescaling to 23.895 eV removes it, though $L'$ becomes more negative. So where $L'<0$, $A$ should be set to zero itself, not to a small positive number.

## The quantum well

Let the layers vary along $z$ and take zero in-plane wavevector. Replace $k$ by $-i\,d/dz$, with the material coefficients between the derivatives. With local edges $E_c$ and $E_v$, and a prime on an amplitude denoting $d/dz$, the equations are

$$(E_c-E)a+PZ'=0,$$

$$-(Pa)'+c(L'Z')'+\Big(E_v-\frac{\Delta}{3}-E\Big)Z+\frac{\sqrt2\Delta}{3}\Pi=0,$$

$$c(M\Pi')'+\Big(E_v-\frac{2\Delta}{3}-E\Big)\Pi+\frac{\sqrt2\Delta}{3}Z=0 .$$

The first gives $a=-PZ'/(E_c-E)$. Since $P^2=cE_P$, the derivative terms in the second combine into

$$c(QZ')',\qquad Q=L'+\frac{E_P}{E_c-E}.$$

Suppose $E$ lies above every $E_v$ and below every $E_c$. Then $E_c-E<E_g$ in each layer, so $Q>L'+E_P/E_g=L>0$. Multiply the last two equations by $Z^*$ and $\Pi^*$, add and integrate. For amplitudes vanishing at the ends, integration by parts gives

$$-c\int\big(Q|Z'|^2+M|\Pi'|^2\big)dz+\int\big(\text{spin-orbit and edge terms}\big)dz=0 .$$

The second integrand is at most $(E_v-E)(|Z|^2+|\Pi|^2)$, which is negative. Both integrals push the same way, so no such state exists. The heavy holes decouple and obey the same argument with $M$ alone.

The grid can keep this property. Put $Z$ and $\Pi$ on nodes and $a$ on midpoints, and let $D$ take differences from nodes to midpoints:

$$(DZ)_{j+1/2}=\frac{Z_{j+1}-Z_j}{h}.$$

Use $PD$ for the coupling and $-cD^TL'D$ for the valence kinetic term. Eliminating $a$ gives $-cD^TQD$, and the proof carries over with sums for integrals. Central differences on a single set of nodes are unsafe: $(Z_{j+1}-Z_{j-1})/2h$ vanishes for an amplitude that alternates in sign, which decouples the bands at the shortest wavelength. False levels then gather at the conduction edge, and where $L'<0$ others enter the gap.

The method is then:

1. For each layer, compute $G$, set $E_P=(m_0/m^*)G$ and $A=0$.
2. Recompute $L'$ and $N'$, and check the four positivity conditions.
3. Assemble the matrix on the staggered grid and diagonalize.

## A 15 nm InAs well in AlSb

Take the AlSb valence edge 0.18 eV above that of InAs, with 10 nm of AlSb on each side of the well. Energies are measured from the InAs valence edge, and the common gap runs from 0.18 to 0.42 eV. In AlSb, $E_P$ changes from 18.700 to 18.432 eV.

With the original values one state sits in the common gap on each grid: at 0.3023, 0.3219 and 0.3158 eV for spacings of 0.2, 0.1 and 0.05 nm. At spacing 0.1 nm its wavevector in the well, corrected for the grid as described below, is 6.40 nm⁻¹, which matches the bulk root at that energy. Half a wavelength is then about 0.5 nm, shorter than the lattice constant of 0.606 nm, so a slowly varying envelope has lost its meaning. The grid also treats such a wave poorly. It replaces $k$ by $(2/h)\sin(kh/2)\approx k(1-k^2h^2/24)$, a relative change of about 2 % here. The 6.40 nm⁻¹ above is this replaced value, the one that enters the matrix.

Nor is the count of one state converged. Unscaled AlSb has spurious waves of its own near 52 nm⁻¹, beyond the largest value $2/h=40$ nm⁻¹ that the finest of these grids can represent. At a spacing of 0.025 nm they appear, and the common gap holds seven states; at 0.0125 nm it holds six. The number also changes with the barrier thickness and with the condition imposed on the conduction amplitude at the outer ends, so it has no physical meaning.

After rescaling, the common gap is empty on all three grids. The first electron level is at 0.467449, 0.467483 and 0.467491 eV.

Interface matching gives this level independently. With $\mathbf y=(Z,\Pi)$ and $B=\mathrm{diag}(Q,M)$, each layer obeys $cB\mathbf y''+S\mathbf y=0$, where $S$ collects the terms without derivatives. A wave $e^{ikz}$ requires $S\mathbf y=ck^2B\mathbf y$, giving two values of $k^2$. For the first level $a$ is even about the well centre, and because $a\propto Z'$, $Z$ and $\Pi$ are odd. Joining odd solutions to decaying ones, with $\mathbf y$ and $B\mathbf y'$ continuous, gives a 4×4 determinant that vanishes at 0.467494 eV. The grid errors relative to this are 0.0447, 0.0112 and 0.0028 meV, a factor of four per halving, as expected for second-order differences.

The confinement energy is 47.49 meV. A hard-wall parabolic estimate, $\pi^2c\,m_0/(m^*w^2)$ with width $w$, gives 64 meV. It leaves out nonparabolicity and barrier penetration, so it shows only the size.

## What the rescaling costs

On the 0.1 nm grid the original model has a state at 0.46808 eV whose squared overlap with the new first level is 0.9972, so rescaling lowers the level by 0.6 meV. This is not a converged shift. At a spacing of 0.2 nm the level falls by 0.8 meV, while at 0.05 nm it rises by 1.3 meV and the squared overlap is only 0.86. The rescaled level varies by just 0.04 meV over these grids, so the scatter comes from the original model. The drop in overlap points to mixing with spurious waves. The InAs bulk conduction band moves by only $-0.02$ meV at 0.2 nm⁻¹ and $-0.11$ meV at 0.5 nm⁻¹, too little to account for these differences. At 1.0 nm⁻¹ the bulk change is 2.66 meV.

The squared momentum matrix element, proportional to $E_P$, falls to 0.8950 of its old value in InAs. Interband strengths at the band edge inherit that reduction. Away from the edge the changed $L'$ and $N'$ also enter the velocity matrix elements, so the ratio is no longer set by $E_P$ alone.

There is also an upper energy limit. At $A=0$ the leading coefficient of the [001] condition is $M[(E_g-E)L'+E_P]$. Large $k$ requires it to vanish, so for $L'>0$ the conduction band flattens along [001] at

$$E_\infty=E_g+\frac{E_P}{L'}=0.42+\frac{19.242}{8.186}=2.771\ \text{eV}.$$

Ever shorter waves crowd towards this energy as the grid is refined. It lies near the AlSb conduction edge at $0.18+2.39=2.57$ eV, so states near the barrier top should not be trusted. In other directions bulk InAs flattens lower still, at 2.29 eV along [110] and 2.17 eV along [111]. For $L'<0$, the condition $E_gL>0$ puts $E_\infty$ below the valence edge, still outside the gap.

## Beside a real well

InAs/AlSb wells are grown by molecular-beam epitaxy, and 15 nm is a realistic width. The material parameters are rough low-temperature values. The neglected effects are far larger than the numerical error:

- **Strain.** InAs matched to relaxed AlSb is stretched by 1.3 %. With rough deformation constants its conduction edge falls by about 60 meV and its heavy and light holes split by about 100 meV. Lowering the conduction edge alone moves the first level to about 0.41 eV.
- **Temperature.** An assumed 60 meV fall of the edge by 300 K also gives about 0.41 eV.
- **Charge.** For 10¹² electrons per cm², uniform charge bends the bands by about 23 meV between well centre and edge. Parabolic filling would reach about 92 meV above the subband edge. Nonparabolicity lowers this to roughly 63 meV, estimated from the rescaled bulk InAs band with the confinement wavevector fixed by the first level.

The two shifted levels were found with $E_P$ and $L'$ held fixed, and each effect was taken alone. Since $L'>0$ in both layers, $Q$ stays positive in the shifted common gap, which remains empty. With $L'<0$, $Q$ is sure to stay positive only if the widened gap is below $E_P/|L'|$. The indirect valleys of AlSb and the chemistry of the interface bonds are outside the model. So is nonzero in-plane wavevector in the well, where the ordering of the $N'$ terms also matters. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
hbar^2/2m0 = 0.038100 eV nm^2
InAs input: Eg 0.42 eV, delta 0.39 eV, m*/m0 0.026, g1 g2 g3 20.0 8.5 9.2
AlSb input: Eg 2.39 eV, delta 0.68 eV, m*/m0 0.14, g1 g2 g3 5.2 1.2 2.0
AlSb valence edge above InAs = 0.18 eV
InAs old: EP 21.500 eV, A -4.513, L' 2.810, M 3.00, N' 4.010
InAs new: EP 19.242 eV, A 0.000, L' 8.186, M 3.00, N' 9.386
AlSb old: EP 18.700 eV, A -0.104, L' 2.176, M 2.80, N' 4.176
AlSb new: EP 18.432 eV, A 0.000, L' 2.288, M 2.80, N' 4.288
full L, N: InAs 54.0 55.2; AlSb 10.0 12.0
InAs old masses/m0 from bands: electron 0.02600, light hole 0.02703, heavy hole 0.33333
InAs new masses/m0 from bands: electron 0.02600, light hole 0.02703, heavy hole 0.33333
lowest valence-form value: InAs 0.900, AlSb 0.400
InAs scan: EP 18.000 eV, A 2.483, L' 11.143, real k at mid-gap: 0
InAs scan: EP 19.242 eV, A 0.000, L' 8.186, real k at mid-gap: 0
InAs scan: EP 21.500 eV, A -4.513, L' 2.810, real k at mid-gap: 1
InAs scan: EP 25.000 eV, A -11.509, L' -5.524, real k at mid-gap: 0
wide-gap model: EP 22.5 eV, A 0.871, L' -0.800, spurious k 29.22 1/nm
wide-gap model rescaled: EP 23.895 eV, L' -1.730, no gap state
InAs old spurious k at mid-gap = 6.534 1/nm
InAs zone edge 2 pi/a = 10.37 1/nm
InAs new conduction plateau = 2.771 eV (8x8 at k=1000 1/nm: 2.771 eV)
well width 15.0 nm, common gap 0.18 to 0.42 eV
grid 0.2 nm: new E1 0.467449 eV, new gap states 0, old gap states 1
  old gap energies (eV): 0.3023
grid 0.1 nm: new E1 0.467483 eV, new gap states 0, old gap states 1
  old gap energies (eV): 0.3219
grid 0.05 nm: new E1 0.467491 eV, new gap states 0, old gap states 1
  old gap energies (eV): 0.3158
E1 by interface matching = 0.467494 eV, confinement 47.49 meV
grid errors of E1 (meV): 0.0447 0.0112 0.0028
old gap state at 0.3219 eV: k in well 6.40, bulk root 6.40 1/nm
old state closest to new E1: 0.46808 eV, squared overlap 0.9972
InAs conduction shift new-old at k=0.2, 0.5, 1.0 1/nm (meV): -0.02 -0.11 2.66
InAs squared momentum element new/old = 0.8950
strain inputs: a InAs 0.606 nm, a AlSb 0.614 nm, C12/C11 0.54, a_c -5.0 eV, b -1.8 eV
strain 1.32 %, conduction edge -60.7 meV, hole splitting 98.9 meV
E1 with strained conduction edge = 0.4122 eV
E1 at 300 K (edge -60 meV) = 0.4129 eV
density 1e+12 cm^-2, permittivity 15.0: bending 22.6 meV, filling 92.1 meV
barrier amplitude decay length at E1 = 1.087 nm
```
